Open-Circuit Voltage of a Mixed-Conducting Oxide Scale, part 2

A flat oxide scale lies between metal at x = 0 (face 1) and oxygen gas at x = L (face 2), at uniform temperature T. E is its open-circuit voltage, outer lead minus inner lead; the Nernst voltage E_N is the value for t_ion = 1. F is the Faraday constant, R the gas constant, φ the electrostatic potential, p the oxygen pressure; a prime means d/dx. G and H are the x-gradients of μ_O2 (oxygen chemical potential per mole of O2) and η_e (electron electrochemical potential). Ions carry current density i_ion; electrons and holes together carry i_e, with σ_e = σ_n + σ_p. Neglecting cross coefficients and assuming local equilibrium,

i_ion = (σ_ion/F)(¼G + H),
i_e = (σ_e/F)H,
E = (1/4F) ∫ t_ion dμ_O2,

with t_ion = σ_ion/(σ_ion + σ_e). Zero net current gives

dη_e/dx = −¼ t_ion dμ_O2/dx.

In the model, acceptors fix the concentration of doubly charged oxygen vacancies, and

σ_n/σ_ion = (p/p_n)^(−1/4),
σ_p/σ_ion = (p/p_p)^(1/4).

With u = (p/p_p)^(1/4) and r = (p_n/p_p)^(1/4), the two-logarithm formula for r ≪ 1 is

E ≈ (RT/F) {ln[(u₂ + r)/(u₁ + r)] + ln[(1 + u₁)/(1 + u₂)]}.

The example is a 5 µm alumina scale on an alloy at 1400 K: p₁ = 10⁻²⁸ bar, p₂ = 0.2 bar, σ_ion = 10⁻⁸ S/cm, p_n = 10⁻²⁵ bar, p_p = 0.1 bar, RT/F = 0.12064 V. It gives E_N = 1.896 V and, by quadrature, E = 1.573375 V. t_ion is 0.15 at the inner face, 0.46 at the outer, and peaks at 0.998 between them.

The drift-diffusion and graded-doping entries in the closing list are separate dimensionless tests of the voltage law.

**Q:** A voltage at open circuit normally suggests that the reaction has stopped. Has the metal stopped oxidizing?

**A:** No. The external current is zero, but the internal currents are equal and opposite. With H = −¼t_ion G,

i_ion = (σ_ion/4F)(1 − t_ion)G.

This is positive: oxygen ions move inward or cations outward, while electrons move outward. In a quasi-steady scale i_ion is the same at each x. Integrating across the thickness, with constant σ_ion,

i_ion L = σ_ion [(1/4F)∫dμ_O2 − (1/4F)∫t_ion dμ_O2]
       = σ_ion (E_N − E).

Before rounding, E_N − E is 0.3226 V. Hence

i_ion = 10⁻⁸ S/cm × 0.3226 V/(5 × 10⁻⁴ cm)
      = 6.45 µA/cm².

Forming one Al2O3 unit transfers six electrons. With a rough molar volume V_m = 26 cm³/mol,

dL/dt = i_ion V_m/(6F) = 10.4 nm/h.

Because i_ion is proportional to 1/L at fixed end pressures, the growth is parabolic. If dL/dt = K/L, then L² = 2Kt for growth from zero thickness, and t = L/(2 dL/dt). This gives about 240 h for 5 µm.

**Q:** That calculation still uses the transference number. Is there a check that does not?

**A:** The ionic and electronic current laws can be integrated separately through the scale, with equal and opposite currents and the stated end pressures. No t_ion is formed. For the example this gives E = 1.573375 V, the same as the quadrature to the digits shown, and its ionic current agrees with the growth formula.

There is also a circuit reading. From i_e = −i_ion we have H = −F i_ion/σ_e, so E = i_ion ∫dx/σ_e. The ionic current also satisfies E_N − E = i_ion L/σ_ion. The oxidation reaction therefore acts like a source E_N in series with an ionic resistance, closed through the electronic resistance of the scale.

**Q:** Then a voltmeter simply sees those two resistances in parallel.

**A:** It does not. Drawing current changes the oxygen profile and raises the electronic resistance of the scale, which makes up part of the lost voltage. With both resistances held at their open-circuit values, the parallel rule would give 41.5 kΩ, which is too large. The local law avoids this difficulty: E does not depend on the profile, so for a small current the open-circuit profile is enough to find the resistance. Let i be the net current density in the +x direction. The current condition becomes

σ_ion(¼G + H) + σ_e H = Fi.

With σ = σ_ion + σ_e,

H = Fi/σ − ¼t_ion G.

Integrating −H/F gives the terminal voltage

V = E − i ∫₀ᴸ dx/σ.

Positive i leaves the outer, positive terminal and lowers V. For a contact area of 1 cm², the open-circuit profile gives a resistance of 26.03 kΩ. A 10 MΩ meter then lowers the reading by approximately

1.5734 V × 26.03/(10 000 + 26.03) = 4.08 mV.

Solving the loaded transport problem gives 4.10 mV. The small difference comes from the changed profile: inserting the loaded profile's resistance into the same divider formula reproduces the computed drop to within 0.001 mV.

**Q:** You chose p_n and p_p as round numbers. How much of the answer is just that choice?

**A:** A substantial part. Raising p_n by a factor of ten, with everything else fixed, lowers E by 61 mV. Lowering p_p by ten lowers E by 43 mV. For r ≪ 1, the two-logarithm formula implies that neither shift can exceed (RT/4F) ln 10, about 69 mV per decade. To see this, write the formula in terms of P = p^(1/4):

E ≈ (RT/F) {ln[(P₂ + P_n)/(P₁ + P_n)] + ln[(P_p + P₁)/(P_p + P₂)]}.

Its derivatives are

∂E/∂ln P_n = (RT/F)[P_n/(P₂ + P_n) − P_n/(P₁ + P_n)],
∂E/∂ln P_p = (RT/F)[P_p/(P_p + P₁) − P_p/(P_p + P₂)].

Each fraction lies between zero and one, so each derivative is smaller than RT/F in magnitude. One decade in p changes ln P by (ln 10)/4, which gives the stated limit. An error of several decades in the crossover pressures could therefore move E by tenths of a volt.

**Q:** And the pressure at the alloy, which you also called rough?

**A:** That matters less here. Differentiating the voltage integral with respect to its lower limit gives

dE/d ln p₁ = −(RT/4F) t_ion(p₁).

Since t_ion is 0.15 at the inner face, the initial slope is about −10 mV per decade. With p₁ this far below p_n, the electronically conducting inner region makes the voltage a weak measure of the alloy's oxygen pressure. The slope steepens as p₁ rises towards p_n, because t_ion(p₁) grows.

**Q:** The outer face may not be in equilibrium with the gas. The scale is consuming oxygen, after all.

**A:** The upper limit must be the oxygen potential at the oxide surface. If slow surface reaction reduced its equivalent pressure from 0.2 to 0.02 bar, E would fall by 37 mV. I assumed that value to show the sensitivity; it is not a prediction of the surface kinetics.

**Q:** What about the cross coefficients you set aside?

**A:** Let X = ¼G + H, and let c be a coupling between ions and electrons:

F i_ion = σ_ion X + cH,
F i_e = cX + σ_e H.

Setting the sum to zero gives

H = −¼G (σ_ion + c)/(σ_ion + σ_e + 2c).

The fraction replaces t_ion. Its difference from t_ion is

c(σ_e − σ_ion)/[(σ_ion + σ_e)(σ_ion + σ_e + 2c)].

Thus positive c lowers the local contribution where ions dominate and raises it where electrons or holes dominate. For c = +0.1√(σ_ion σ_e), the example's voltage changes by −18.5 mV; for the opposite sign it changes by +20.3 mV. These are assumed coupling strengths.

**Q:** Does the continuum picture hold throughout the scale?

**A:** Its weakest point is the highly ionic zone. At constant i_ion, the current formula gives

dx = σ_ion (1 − t_ion) dμ_O2/(4F i_ion).

Where 1 − t_ion is small, a large change of oxygen potential occupies little thickness. At its steepest, one decade of oxygen pressure takes only about 2 nm. With an assumed acceptor density of 10¹⁸ cm⁻³ and a relative permittivity of 10, the vacancy Debye length is 5.8 nm, which is longer than this step. That does little harm, because the step is in the electron and hole densities, whose charge is negligible beside that of the vacancies.

The real difficulty is recombination. Electrons coming from the metal side meet holes coming from the gas side in this zone. The current of 6.45 µA/cm² requires 4 × 10¹³ pairs per cm² to recombine each second, most of them within about 10 nm. For a mobility of 1 cm²/Vs the carrier density there is only about 10⁸ cm⁻³, so the carriers would have to recombine within picoseconds. If they do not, they spread over a wider zone, local equilibrium between them fails, and the steep profile should not be trusted.

**Q:** How much could that change the voltage?

**A:** Take the opposite extreme: no recombination inside the scale, with equilibrium kept at both faces. The vacancy density is uniform, so a constant ionic current means a uniform field. Let φ fall by yRT/F across the scale. Then i_ion = σ_ion(RT/F)(y/L), and E_N − E = yRT/F as before. Electrons and holes now carry separate constant currents,

i_n = (RT/F)(σ_n′ + σ_n y/L),
i_p = −(RT/F)(σ_p′ − σ_p y/L).

Multiply the first by exp(yx/L) and the second by exp(−yx/L), then integrate from 0 to L. Neglecting the few electrons at the outer face and the few holes at the inner one,

i_n = −(RT/F)(y/L) σ_n(0)/(e^y − 1),
i_p = −(RT/F)(y/L) σ_p(L)/(e^y − 1).

Setting i_ion + i_n + i_p = 0 gives

e^y = 1 + [σ_n(0) + σ_p(L)]/σ_ion = 1 + 5.62 + 1.19 = 7.81.

Hence y = 2.056 and E = 1.896 V − 0.248 V = 1.648 V, which is 75 mV above the local-equilibrium value. The ionic current, and with it the growth rate, is 23 per cent lower. As recombination becomes faster, E falls towards 1.573 V.

Direct encounters between free electrons and holes are too rare to reach that limit here. If each pair meets by drift in its mutual attraction, the rate coefficient is e(μ_n + μ_p)/ε, where e is the elementary charge, μ_n and μ_p are here the mobilities and ε is the permittivity. For mobilities of 1 cm²/Vs and a relative permittivity of 10 this is 3.6 × 10⁻⁷ cm³/s. Even if the largest electron and hole densities, 3.5 × 10¹¹ and 7.4 × 10¹⁰ cm⁻³, filled the whole scale, only about 5 × 10¹² pairs per cm² would recombine each second, roughly a tenth of the number required. For this mobility the value 1.573 V therefore presupposes recombination at defects. At fixed conductivities the direct rate varies inversely with the mobility; by itself it would bring E to within about 10 mV of 1.573 V only for mobilities near 10⁻⁴ cm²/Vs. It does not need the picoseconds required by the steep profile. In 1 ns a carrier of this mobility diffuses about 0.1 µm, which is little compared with the 5 µm scale, so a lifetime of that order already brings E close to 1.573 V, provided the defect level lies near the middle of the gap. For such a level E is about 1 mV above that value at 1 ns, 9 mV at 10 ns and 40 mV at 100 ns. A level far from midgap re-emits most of the carriers it captures: 1.5 eV away, a capture time of 1 ns still leaves E about 50 mV higher.

**Q:** And the assumption that electrons and holes do not disturb the vacancies?

**A:** For an assumed mobility of 1 cm²/Vs for both, the electron density at the inner face is 3.5 × 10¹¹ cm⁻³ and the hole density at the outer face is 7.4 × 10¹⁰ cm⁻³. Both are far below the vacancy density of 5 × 10¹⁷ cm⁻³. This counts free carriers only. The Fermi level moves by 1.9 eV relative to the bands across the scale, and any defect level inside that range changes its charge. The centres needed for a lifetime of 1 ns, roughly 10¹⁶ cm⁻³, are a few per cent of the acceptor density at most. But if the vacancies themselves trapped electrons near the metal, the density of doubly charged vacancies would not be fixed, and the model assumes that they do not. The vacancies occupy about 7 × 10⁻⁶ of the oxygen sites, which supports the near-stoichiometric approximation. The electron density is 1.4 × 10⁻⁹ of the band-state density calculated with the free-electron mass, so degeneracy is negligible.

A heat flux of 10 W/cm² through a scale of conductivity 0.06 W/(cm K) gives a temperature drop of 0.083 K. With an assumed Seebeck coefficient of 1 mV/K, the error is 0.083 mV; a coefficient of 3 mV/K would still give only 0.25 mV. Leads attached at different temperatures could add a larger error.

**Q:** How closely does this describe a real alumina scale?

**A:** A thickness of a few micrometres after some hundreds of hours is a reasonable rough scale for a slowly growing alumina layer at this temperature. This does not confirm the vacancy model. By the Nernst-Einstein relation, the chosen σ_ion corresponds to an oxygen diffusion coefficient of about 3 × 10⁻¹⁴ cm²/s, several orders of magnitude above that of the alumina lattice at 1400 K. Real alumina scales grow mainly by transport along grain boundaries, so σ_ion is here an effective value. The electronic parameters are less secure still. With the mobility above and free-electron masses, they imply a band gap of about 7 eV at 1400 K. This is plausible for alumina, whose gap is roughly 9 eV at room temperature and shrinks on heating, but the estimate depends on the assumed mobility. Because of grain boundaries and uneven dopant distributions, t_ion in a real scale need not be a function of μ_O2 alone. I have not calculated that error for alumina; the decade shifts above show its possible size if the effective crossover pressures change. The value 1.57 V is therefore a result of this model with fast recombination of electrons and holes at defects; without recombination the model gives 1.65 V. Either value is uncertain by at least some tens of millivolts and possibly by tenths of a volt. The assumed parameters are listed in the numerical output.

Calculated quantities

```
Drift-diffusion test voltage, linear profile: 3.914761 RT/F
Drift-diffusion test voltage, cubic profile: 3.914761 RT/F
Transference integral for that test: 3.914761 RT/F
Graded doping, linear profile: 5.4055 RT/F
Graded doping, cubic profile: 5.5162 RT/F
Temperature: 1400 K
Inner O2 pressure: 1e-28 bar
Outer O2 pressure: 0.2 bar
Electron crossover pressure p_n: 1e-25 bar
Hole crossover pressure p_p: 0.1 bar
Ionic conductivity: 1e-08 S/cm
Scale thickness: 5 um
RT/F: 0.12064 V
Parameter r: 1e-06
Parameter u at inner face: 1.7783e-07
Parameter u at outer face: 1.1892
O2 chemical potential difference: 731.74 kJ/mol
t_ion at inner face: 0.15098
t_ion at outer face: 0.45679
Largest t_ion in scale: 0.998
Nernst voltage: 1.89599 V
Open-circuit voltage, quadrature: 1.573375 V
Open-circuit voltage, closed form: 1.573375 V
Open-circuit voltage, two-log approximation: 1.573372 V
Open-circuit voltage, transport solution: 1.573375 V
Open-circuit voltage converted: 1573.4 mV
Mean t_ion: 0.82984
Internal ionic current density: 6.4523 uA/cm2
Molar volume of alumina, rough: 26 cm3/mol
Growth rate at this thickness: 10.432 nm/h
Parabolic growth time to this thickness: 239.64 h
Shift if p_n is ten times larger: -61.2 mV
Shift if p_p is ten times smaller: -42.54 mV
Shift if surface O2 is ten times lower: -36.7 mV
Shift for +10% cross coupling: -18.5 mV
Shift for -10% cross coupling: 20.33 mV
Contact area: 1 cm2
Meter resistance: 10 Mohm
Scale resistance: 26.03 kohm
Meter loading drop, transport solution: 4.096 mV
Meter loading drop, simple estimate: 4.085 mV
Assumed heat flux: 10 W/cm2
Assumed thermal conductivity: 0.06 W/(cm K)
Assumed Seebeck coefficient: 1 mV/K
Thermal voltage error: 0.083 mV
Assumed electronic mobility: 1 cm2/(V s)
Assumed acceptor density: 1e+18 cm^-3
Electron density at inner face: 3.5e+11 cm^-3
Hole density at outer face: 7.4e+10 cm^-3
Vacancy fraction of oxygen sites: 7.2e-06
Electron density / band-state density: 1.4e-09
Assumed relative permittivity: 10
Debye length: 5.8 nm
Shortest length for one decade of O2 pressure: 2.1 nm
Band gap implied by electronic parameters: 7 eV
```
